Locating a melting-curve maximum from four melting temperatures

The system is a model one-component material for a phase-change memory cell. It melts from a single solid phase at all pressures considered. The task is to infer, from a few melting temperatures, the pressure at which the melting temperature is highest and how much more compressible the liquid is than the solid at that point.

1. Condition and curvature

Convention: Δ means liquid minus solid, and volumes V and entropies S are molar. The isothermal compressibility is κ = −(1/V)(∂V/∂P)_T, with subscripts l and s for liquid and solid. The premises are that the Gibbs energies of both phases are smooth near the melting curve and that ΔS > 0.

The two chemical potentials are equal along the melting curve T(P), which gives the Clapeyron equation

dT/dP = ΔV/ΔS.

At a smooth maximum inside the pressure range dT/dP = 0, so ΔV = 0 and both phases have the same molar volume V.

Differentiating once more along the curve gives

d²T/dP² = (1/ΔS) d(ΔV)/dP − (ΔV/ΔS²) d(ΔS)/dP.

The last term vanishes where ΔV = 0. In the first term,

d(ΔV)/dP = (∂ΔV/∂P)_T + (∂ΔV/∂T)_P dT/dP,

and the part with dT/dP vanishes too. What remains is (∂ΔV/∂P)_T = −V(κ_l − κ_s). Hence, at the point where ΔV = 0,

d²T/dP² = −V(κ_l − κ_s)/ΔS.

If κ_l > κ_s, the point is a strict local maximum. Conversely, a maximum requires d²T/dP² ≤ 0, hence κ_l ≥ κ_s. A maximum with nonzero curvature therefore requires the more compressible liquid.

2. The model curve

The melting curve is modelled by the Kechin form

T(P) = T₀ (1 + P/a)^b exp(−cP), with a, b, c > 0.

Its logarithmic slope is d(ln T)/dP = b/(a + P) − c, which falls steadily with P. It is zero at

P_m = b/c − a,

which is a positive pressure if b > ac. The curve rises below P_m and falls above it. By the Clapeyron equation the liquid has the larger molar volume below P_m and the smaller one above.

At P_m the sum a + P equals b/c, so the second derivative of ln T is −c²/b. Since the slope is zero there,

d²T/dP² = −T_m c²/b, where T_m = T(P_m).

Equating the two curvatures and writing L = T_m ΔS for the molar latent heat at the maximum gives

κ_l − κ_s = L c²/(bV).

The temperature T_m has cancelled.

3. The data

The following readings are made for this exercise and rounded as data are.

Pressure (GPa) | Melting temperature (K)
0 | T₀ = 700
4 | T₁ = 889
8 | T₂ = 893
12 | T₃ = 837

Each temperature has an independent error of standard deviation 1 K, rounding included. The pressures share one calibration factor with a relative standard deviation of 1 percent and have no other error.

A fifth reading, 869 K at 10 GPa, is held back as a check. At the maximum itself, the latent heat is L = 15.0 ± 0.5 kJ/mol and the common molar volume is V = 16.0 ± 0.2 cm³/mol. These two readings are also made for the exercise, and their errors are independent of the others.

4. Inversion

The pressures are equally spaced by h = 4 GPa. Define x = P/h, u = h/a and g = ch, all without units. Then

ln T = ln T₀ + b ln(1 + xu) − gx, with x = 0, 1, 2, 3.

Second differences remove both ln T₀ and the term in g:

A = ln[T₁²/(T₀T₂)] = b F₁(u), F₁ = ln[(1 + u)²/(1 + 2u)],
B = ln[T₂²/(T₁T₃)] = b F₂(u), F₂ = ln[(1 + 2u)²/((1 + u)(1 + 3u))].

Dividing removes b and leaves one equation for u:

F₁(u)/F₂(u) = A/B.

This equation has one solution for every A/B > 1. To see this, write the second differences as integrals with the triangular weight Λ(s) = 1 − |s − 1|:

F₁ = ∫₀² Λ(s) u²/(1 + us)² ds,
F₂ = ∫₀² Λ(s) u²/(1 + u + us)² ds.

The ratio F₁/F₂ is thus the average of ρ = [1 + u/(1 + us)]² with weights proportional to Λ(s)/(1 + u + us)². For fixed s, ρ grows with u. For fixed u, it falls with s. Raising u also shifts the weights towards smaller s, where ρ is larger. Both effects raise the average, so F₁/F₂ increases with u. It tends to 1 as u → 0, because both functions then approach u². It grows without bound as u → ∞, because F₁ diverges while F₂ tends to ln(4/3).

The remaining parameters follow in sequence:

b = A/F₁(u),
g = b ln(1 + u) − ln(T₁/T₀),
a = h/u, c = g/h.

The readings give A = 0.2345, B = 0.06925 and A/B = 3.387. The root is u = 2.019, and therefore

a = 1.98 GPa,
b = 0.396,
c = 0.0495 GPa⁻¹.

The maximum lies at P_m = 6.01 GPa and T_m = 902.5 K. The curvature there is −5.59 K/GPa².

Four readings fix four parameters, T₀ included, so the curve passes through all four and their residuals test nothing. The held-back reading does provide a test. At 10 GPa the curve gives 869.4 K, which differs from the reading by 0.39 K. This is less than the standard deviation of one reading.

5. How temperature errors carry through

To first order, an error δT in a reading T changes ln T by δT/T. Collect the four changes in a vector δy and the parameter errors in δp = (δ ln T₀, δb, δg, δu). Differentiating the model gives δy = J δp, where the row of J for each x is

(1, ln(1 + xu), −x, bx/(1 + xu)).

Hence δp = J⁻¹ δy. With the variances (1 K/T)² on the diagonal of a matrix S, the covariance matrix of the parameters is

C = J⁻¹ S (J⁻¹)ᵀ.

The standard deviations from the temperature errors alone are

a: 0.21 GPa,
b: 0.033,
c: 0.0026 GPa⁻¹.

These errors are correlated, because all three parameters come from the same readings. The peak pressure is P_m = h(b/g − 1/u), so its error is

δP_m = h(δb/g − b δg/g² + δu/u²).

Inserting δp = J⁻¹ δy gives the shift of the peak for each kelvin of error in a reading:

T₀: 7.5 × 10⁻⁴ GPa/K
T₁: −0.046 GPa/K
T₂: 0.044 GPa/K
T₃: 0.0010 GPa/K

The two readings on either side of the peak control its position. Each has more than ten times the influence of either outer reading. Raising T₁ pulls the peak to lower pressure, and raising T₂ pulls it to higher pressure.

Adding the four contributions in quadrature gives a standard deviation of 0.063 GPa for P_m. Treating the errors of a, b and c as uncorrelated would give 0.82 GPa, which is 13 times as large. The covariances must therefore be kept when P_m is computed from the fitted parameters.

The linear step can be compared with a full calculation. Repeating the whole inversion with T₂ raised by 1 K moves the peak by 0.0431 GPa, while the linear weight predicts 0.0439 GPa.

A common factor in all four temperatures changes T₀ but leaves A, B and T₁/T₀ unchanged. It therefore shifts neither P_m nor the parameters a, b and c.

The error of T_m is simpler than that of P_m. The slope vanishes at the peak, so a small displacement of the peak does not change T_m to first order. With x_m = P_m/h,

δT_m/T_m = δ ln T₀ + ln(1 + x_m u) δb − x_m δg + b x_m δu/(1 + x_m u).

Through C this gives a standard deviation of 0.90 K.

6. The pressure calibration

Suppose that every true pressure is the stated one times 1 + ε. The fit in x is unchanged, so u, b, g and T_m are unchanged, while h is multiplied by 1 + ε. Consequently a and P_m are multiplied by 1 + ε, and c is divided by it. The calibration contributes 0.060 GPa to the standard deviation of P_m. Combined in quadrature with the temperature part, the result is

P_m = 6.01 ± 0.087 GPa.

7. The compressibility difference

In the scaled parameters,

κ_l − κ_s = (L/V) g²/(b h²).

Its relative error is, to first order,

δL/L − δV/V + 2δg/g − δb/b − 2ε.

The terms in δg and δb are correlated and must be evaluated together through C. The relative standard deviations are

latent heat: 3.3 percent
molar volume: 1.2 percent
melting temperatures, through g²/b: 2.2 percent
pressure calibration, through 1/h²: 2.0 percent

These four contributions are independent. Adding them in quadrature gives

κ_l − κ_s = 0.00581 ± 2.7 × 10⁻⁴ GPa⁻¹.

The latent heat makes the largest contribution, so a better value of L is the most effective single improvement if one of the four contributions can be removed. The positive sign follows from the model with b > 0: its maximum has negative curvature, and with ΔS > 0 this requires the liquid to be more compressible than the solid.